**Purcell relaxation of one donor spin through a damped resonator**

The program tests the rate Γ = 4g²/κ, where g is the spin–resonator coupling and κ the energy decay rate of the resonator, for g much smaller than κ. A unitary calculation with 1601 explicit line modes gives a spin rate of 0.010101 κ at g = 0.05 κ, against 0.010102 κ from the exact slow root and 0.010000 κ from the leading formula. Assertions on the full master equation cover population and coherence decay, detuning, dephasing and thermal photons. Further assertions cover the closed-form amplitude, the size of the error, the photon population, the revivals at weak damping and the counter-rotating admixture. For ħg = 2.5×10⁻¹³ eV and ħκ = 10⁻¹⁰ eV the output gives Γ = 3.8 s⁻¹, a relaxation time of 0.26 s. With rough material values, the rate averaged over a Gaussian spread of frequency offsets is 3 percent below Γ in silicon nearly free of nuclear spins, and about 0.5 percent of Γ in natural silicon. If the offsets stay fixed during the decay, the figure for natural silicon is only the early slope of a strongly non-exponential mean decay, and most donors relax through the resonator far more slowly. A resonator line at 0.1 K would raise the rate by 6 percent.

## Numerical check

```python
# Result under test: a spin resonant with a strongly damped resonator relaxes
# at the Purcell rate Gamma = 4 g^2 / kappa (hbar = 1).
# g: coupling in g (a^dag sigma_- + a sigma_+); kappa: resonator ENERGY decay rate;
# delta: spin minus resonator frequency; gamma_phi: decay rate of spin coherence
# by pure dephasing; n_th: thermal photon number of the resonator's bath.
# Tests use kappa = 1 as the unit of rate.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.stats import norm


def purcell(g, kappa):
    return 4 * g**2 / kappa


def slow_pole_rate(g, kappa):
    return 8 * g**2 / (kappa + np.sqrt(kappa**2 - 16 * g**2))


def operators(levels):
    a = np.kron(np.eye(2), np.diag(np.sqrt(np.arange(1, levels)), 1))
    lower = np.kron(np.array([[0.0, 1.0], [0.0, 0.0]]), np.eye(levels))
    return a, lower


def liouvillian(g, delta=0.0, n_th=0.0, gamma_phi=0.0, levels=3):
    """Full master-equation generator, kappa = 1, row-major vectorization."""
    a, lower = operators(levels)
    one = np.eye(2 * levels)
    excited = lower.T @ lower
    ham = delta * excited + g * (a.T @ lower + lower.T @ a)
    gen = -1j * (np.kron(ham, one) - np.kron(one, ham.T))
    sigma_z = 2 * excited - one
    for rate, jump in ((1 + n_th, a), (n_th, a.T), (gamma_phi / 2, sigma_z)):
        jj = jump.T @ jump
        gen = gen + rate * (np.kron(jump, jump)
                            - 0.5 * np.kron(jj, one) - 0.5 * np.kron(one, jj.T))
    return gen


def initial_state(levels, superposition=False):
    psi = np.zeros(2 * levels)
    psi[levels] = 1.0
    if superposition:
        psi[0] = 1.0
        psi /= np.sqrt(2)
    return np.outer(psi, psi).astype(complex).ravel()


def spin_element(vec, levels, row, col):
    rho = vec.reshape(2, levels, 2, levels)
    return np.trace(rho[row, :, col, :]).real


def measured_rate(gen, levels, time_scale, coherence=False):
    """Rate from three equally spaced times; no knowledge of the end value."""
    tau = 0.5 * time_scale
    step = expm(gen * tau)
    vec = initial_state(levels, coherence)
    values = []
    for _ in range(3):
        vec = step @ vec
        values.append(spin_element(vec, levels, 1, 0 if coherence else 1))
    return -np.log((values[2] - values[1]) / (values[1] - values[0])) / tau


def two_amplitudes(g, times):
    """Numerical solution for (spin excited, one photon), kappa = 1."""
    vals, vecs = np.linalg.eig(np.array([[0, -1j * g], [-1j * g, -0.5]]))
    weights = np.linalg.solve(vecs, np.array([1.0, 0.0]))
    return vecs @ (weights[:, None] * np.exp(np.outer(vals, times)))


# --- Unitary test: resonator loss made of explicit line modes ---
spacing, n_modes, g_bath = 0.05, 1601, 0.05
ham = np.zeros((n_modes + 2, n_modes + 2))
ham[0, 1] = ham[1, 0] = g_bath
ham[1, 2:] = ham[2:, 1] = np.sqrt(spacing / (2 * np.pi))
ham[np.arange(2, n_modes + 2), np.arange(2, n_modes + 2)] = (
    spacing * (np.arange(n_modes) - n_modes // 2))


def survival(matrix, time):
    vals, vecs = matrix
    return abs(np.sum(vecs[0]**2 * np.exp(-1j * vals * time)))**2


spin_system = eigh(ham)
bath_rate = np.log(survival(spin_system, 30) / survival(spin_system, 90)) / 60
cavity_system = eigh(ham[1:, 1:])
cavity_rate = np.log(survival(cavity_system, 1) / survival(cavity_system, 4)) / 3
assert abs(cavity_rate - 1) < 0.02          # finite bandwidth: about one percent
assert abs(bath_rate / slow_pole_rate(g_bath, 1) - 1) < 2e-3
assert abs(bath_rate / purcell(g_bath, 1) - 1) < 0.015   # order 4 g^2/kappa^2

# --- Master-equation tests; corrections are of order g^2/kappa^2 ---
g_test = 0.01
gam = purcell(g_test, 1)
rate_pop = measured_rate(liouvillian(g_test), 3, 1 / gam)
rate_coh = measured_rate(liouvillian(g_test), 3, 2 / gam, coherence=True)
assert abs(rate_pop / gam - 1) < 1e-3
assert abs(rate_coh / (gam / 2) - 1) < 1e-3
detuned = gam / (1 + 4 * 0.7**2)
rate_det = measured_rate(liouvillian(g_test, delta=0.7), 3, 1 / detuned)
assert abs(rate_det / detuned - 1) < 2e-3
dephased = 4 * g_test**2 / (1 + 2 * 0.3)
rate_deph = measured_rate(liouvillian(g_test, gamma_phi=0.3), 3, 1 / dephased)
assert abs(rate_deph / dephased - 1) < 2e-3
warm = gam * (2 * 0.1 + 1)
rate_warm = measured_rate(liouvillian(g_test, n_th=0.1, levels=8), 8, 1 / warm)
assert abs(rate_warm / warm - 1) < 2e-3

# --- Closed-form amplitude against the full master equation ---
for g_try, time in ((0.2, 3.0), (0.1, 10.0), (0.5, 4.0)):
    omega = np.sqrt(complex(1 / 16 - g_try**2))
    amp = np.exp(-time / 4) * (np.cosh(omega * time)
                               + np.sinh(omega * time) / (4 * omega))
    full = expm(liouvillian(g_try) * time) @ initial_state(3)
    assert abs(abs(amp)**2 - spin_element(full, 3, 1, 1)) < 1e-10

# --- Size of the error, photon population, and onset of revivals ---
times = np.concatenate(([0.0], np.logspace(-1, 5, 4000)))
amps = two_amplitudes(g_test, times)
error_coeff = np.max(abs(abs(amps[0])**2 - np.exp(-gam * times))) / g_test**2
assert 7.7 < error_coeff < 8.1
late = two_amplitudes(g_test, np.array([1000.0]))
photon_ratio = abs(late[1, 0] / late[0, 0])**2
assert abs(photon_ratio / (4 * g_test**2) - 1) < 2e-3
short = np.linspace(0, 8, 801)
over = abs(two_amplitudes(0.24, short)[0])**2
under = abs(two_amplitudes(0.5, short)[0])**2
revival = under[np.argmin(under):].max()
assert np.all(np.diff(over) < 1e-13) and revival > 0.01

# --- Counter-rotating admixture in the ground state, frequency = 1 ---
a, lower = operators(6)
sz = 2 * lower.T @ lower - np.eye(12)
rabi = a.T @ a + sz / 2 + 0.01 * (a + a.T) @ (lower + lower.T)
ground = eigh(rabi)[1][:, 0]
assert abs(abs(ground[6 + 1]) / (0.01 / 2) - 1) < 2e-3


def mean_factor(width):
    """Gaussian average of 1/(1+y^2), y = 2 delta/kappa with deviation width."""
    val = quad(lambda th: np.exp(-np.tan(th)**2 / (2 * width**2)),
               -np.pi / 2, np.pi / 2, limit=200)[0]
    return val / (width * np.sqrt(2 * np.pi))


# --- Worked example: phosphorus donor under a superconducting resonator ---
hbar_ev = const.hbar / const.e
k_ev = const.k / const.e
mu_b = const.physical_constants['Bohr magneton in eV/T'][0]
photon, coupling, width, temp = 3e-5, 2.5e-13, 1e-10, 0.02   # eV, eV, eV, K
gamma_ev = purcell(coupling, width)
gamma_s = gamma_ev / hbar_ev
ratio = coupling / width
example_gen = liouvillian(ratio)
example_rate = measured_rate(example_gen, 3, width / gamma_ev) * width
assert abs(example_rate / slow_pole_rate(coupling, width) - 1) < 1e-6
assert abs(example_rate / gamma_ev - 1) < 1e-4

# Rough material values used only to size neglected effects
t2_echo, t2_star, t1_lattice = 1e-2, 1e-4, 1e3      # s
natural_spread = 1e-4                               # T, standard deviation
hyperfine = 5e-7                                    # eV, line separation
n_cold = 1 / np.expm1(photon / (k_ev * temp))
n_warm = 1 / np.expm1(photon / (k_ev * 0.1))
dephasing_loss = 1 - 1 / (1 + 2 * hbar_ev / t2_echo / width)
s_pure = 2 * np.sqrt(2) * hbar_ev / t2_star / width
s_natural = 2 * (2 * mu_b * natural_spread) / width
quantiles = norm.ppf((np.arange(400000) + 0.5) / 400000)
for s in (s_pure, s_natural):
    direct = np.mean(1 / (1 + (s * quantiles)**2))
    assert abs(mean_factor(s) / direct - 1) < 1e-3
assert abs(mean_factor(s_natural) * s_natural / np.sqrt(np.pi / 2) - 1) < 0.01
# Coherence of a Gaussian frequency spread falls to 1/e at t2_star
spread_rate = np.sqrt(2) / t2_star
assert abs(np.mean(np.cos(spread_rate * quantiles * t2_star)) - np.exp(-1)) < 1e-4

print("TESTS (rates in units of kappa)")
print(f"explicit line modes: resonator energy rate = {cavity_rate:.4f}")
print(f"explicit line modes, g = {g_bath}: spin rate = {bath_rate:.6f}")
print(f"  4g^2/kappa = {purcell(g_bath, 1):.6f}")
print(f"  exact slow rate = {slow_pole_rate(g_bath, 1):.6f}")
print(f"master equation, g = {g_test}: population rate = {rate_pop:.6e}")
print(f"  4g^2/kappa = {gam:.6e}")
print(f"  coherence rate = {rate_coh:.6e}")
print(f"detuning 0.7: rate = {rate_det:.5e}, formula = {detuned:.5e}")
print(f"dephasing 0.3: rate = {rate_deph:.5e}, formula = {dephased:.5e}")
print(f"n_th 0.1: rate = {rate_warm:.5e}, formula = {warm:.5e}")
print(f"largest population error / (g/kappa)^2 = {error_coeff:.3f}")
print(f"photon/spin population, g = {g_test}: {photon_ratio:.4e}")
print(f"revival height of population at g = 0.5: {revival:.4f}")
print("EXAMPLE INPUTS")
print(f"photon energy = {photon:.1e} eV")
print(f"coupling hbar*g = {coupling:.2e} eV")
print(f"resonator width hbar*kappa = {width:.1e} eV")
print(f"temperature = {temp} K")
print("EXAMPLE RESULTS")
print(f"quality factor = {photon / width:.3e}")
print(f"g/kappa = {ratio:.2e}")
print(f"hbar*Gamma = {gamma_ev:.4e} eV")
print(f"Gamma = {gamma_s:.4f} s^-1")
print(f"relaxation time 1/Gamma = {1 / gamma_s:.4f} s")
print(f"master-equation hbar*rate = {example_rate:.6e} eV")
for multiple in (0.5, 1.0, 2.0):
    vec = expm(example_gen * multiple * width / gamma_ev) @ initial_state(3)
    pop = spin_element(vec, 3, 1, 1)
    assert abs(pop - np.exp(-multiple)) < 1e-4
    print(f"P_e at t = {multiple}/Gamma: full {pop:.6f}, "
          f"exponential {np.exp(-multiple):.6f}")
print("NEGLECTED EFFECTS (material inputs are rough)")
print(f"finite g/kappa, relative rise of rate = {4 * ratio**2:.2e}")
print(f"thermal photons at {temp} K = {n_cold:.2e}")
print(f"thermal photons at 0.1 K = {n_warm:.4f}")
print(f"  rate factor 2n+1 at 0.1 K = {2 * n_warm + 1:.4f}")
print(f"echo coherence time (rough) = {t2_echo:.0e} s")
print(f"  relative loss of rate by fast dephasing = {dephasing_loss:.2e}")
print(f"free-precession time, few nuclear spins (rough) = {t2_star:.0e} s")
print(f"  mean rate / Gamma = {mean_factor(s_pure):.4f}")
print(f"field spread, natural silicon (rough) = {natural_spread:.0e} T")
print(f"  mean rate / Gamma = {mean_factor(s_natural):.2e}")
print(f"field offset that halves the rate = {width / (4 * mu_b):.3e} T")
print(f"hyperfine line separation (rough) = {hyperfine:.0e} eV")
print(f"  rate / Gamma, other nuclear state = "
      f"{1 / (1 + 4 * (hyperfine / width)**2):.1e}")
print(f"spin-lattice time (rough) = {t1_lattice:.0e} s")
print(f"  spin-lattice rate / Gamma = {1 / (t1_lattice * gamma_s):.1e}")
print(f"counter-rotating amplitude = {coupling / (2 * photon):.1e}")
print("verified")
```

Output:

```
TESTS (rates in units of kappa)
explicit line modes: resonator energy rate = 1.0082
explicit line modes, g = 0.05: spin rate = 0.010101
  4g^2/kappa = 0.010000
  exact slow rate = 0.010102
master equation, g = 0.01: population rate = 4.001601e-04
  4g^2/kappa = 4.000000e-04
  coherence rate = 2.000801e-04
detuning 0.7: rate = 1.35105e-04, formula = 1.35135e-04
dephasing 0.3: rate = 2.50016e-04, formula = 2.50000e-04
n_th 0.1: rate = 4.80229e-04, formula = 4.80000e-04
largest population error / (g/kappa)^2 = 7.937
photon/spin population, g = 0.01: 4.0032e-04
revival height of population at g = 0.5: 0.0266
EXAMPLE INPUTS
photon energy = 3.0e-05 eV
coupling hbar*g = 2.50e-13 eV
resonator width hbar*kappa = 1.0e-10 eV
temperature = 0.02 K
EXAMPLE RESULTS
quality factor = 3.000e+05
g/kappa = 2.50e-03
hbar*Gamma = 2.5000e-15 eV
Gamma = 3.7982 s^-1
relaxation time 1/Gamma = 0.2633 s
master-equation hbar*rate = 2.500063e-15 eV
P_e at t = 0.5/Gamma: full 0.606553, exponential 0.606531
P_e at t = 1.0/Gamma: full 0.367889, exponential 0.367879
P_e at t = 2.0/Gamma: full 0.135335, exponential 0.135335
NEGLECTED EFFECTS (material inputs are rough)
finite g/kappa, relative rise of rate = 2.50e-05
thermal photons at 0.02 K = 2.76e-08
thermal photons at 0.1 K = 0.0317
  rate factor 2n+1 at 0.1 K = 1.0635
echo coherence time (rough) = 1e-02 s
  relative loss of rate by fast dephasing = 1.31e-03
free-precession time, few nuclear spins (rough) = 1e-04 s
  mean rate / Gamma = 0.9684
field spread, natural silicon (rough) = 1e-04 T
  mean rate / Gamma = 5.39e-03
field offset that halves the rate = 4.319e-07 T
hyperfine line separation (rough) = 5e-07 eV
  rate / Gamma, other nuclear state = 1.0e-08
spin-lattice time (rough) = 1e+03 s
  spin-lattice rate / Gamma = 2.6e-04
counter-rotating amplitude = 4.2e-09
verified
```
